# Conserving electron number and excitation energy in a two-term Boltzmann grid: verification in Python

```python
# RESULT UNDER TEST
# Electrons that lose a threshold energy u are put on the two energy nodes
# bracketing their residual energy, with linear weights. This conserves number
# and removes exactly u per event on any grid whose lowest node is zero. With a
# finite-volume field/recoil flux, field power = recoil loss + u * event rate.
# SYMBOLS
# e: node energies (eV); F: isotropic distribution, integral sqrt(e) F de = 1
# g: integral of sqrt(e) over a cell; n = g F: cell populations
# Grid sizes given in cells count the intervals between nodes; there is one more
# node, and so one more population, than intervals.
# EN: field / gas density (eV A^2); cross sections in A^2; T: gas temperature (eV)
# Rates are divided by (gas density * gamma), gamma = sqrt(2 e_charge / m_e).
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.optimize import linprog

U_EX, U_ION = 11.5, 15.8
MASS_RATIO = sc.m_e / (40.0 * sc.atomic_mass)
GAMMA = np.sqrt(2 * sc.e / sc.m_e)               # m/s per sqrt(eV)
K_UNIT = GAMMA * 1e-20 * 1e6                     # reduced rate -> cm^3/s


def sigma_m(e):
    return 0.3 + 3.0 * e / (1 + (e / 10.0) ** 2)


def sigma_ex(e):
    x = np.maximum(e - U_EX, 0.0)
    return 0.1 * x / (1 + (x / 12.0) ** 2)


def sigma_ion(e):
    x = np.maximum(e - U_ION, 0.0)
    return 0.14 * x / (1 + (x / 40.0) ** 2)


EXCITATION = [(U_EX, sigma_ex)]


def stretched_grid(top, cells):
    s = np.linspace(0, 1, cells + 1)
    return top * (0.3 * s + 0.7 * s ** 2)


def cell_edges(e):
    return np.concatenate(([e[0]], (e[1:] + e[:-1]) / 2, [e[-1]]))


def bracket(e, target):
    """Lower bracketing node and the weight of the upper one."""
    j = np.clip(np.searchsorted(e, target, side="right") - 1, 0, len(e) - 2)
    return j, (target - e[j]) / (e[j + 1] - e[j])


def stationary(rates):
    """Stationary populations; rates[i, j] is i -> j; no subtractions."""
    q = rates.copy()
    size = len(q)
    for k in range(size - 1, 0, -1):
        q[:k, k] /= q[k, :k].sum()
        q[:k, :k] += np.outer(q[:k, k], q[k, :k])
    p = np.zeros(size)
    p[0] = 1.0
    for k in range(1, size):
        p[k] = p[:k] @ q[:k, k]
    return p / p.sum()


def solve(e, EN, T, processes, nearest=False):
    h = np.diff(e)
    mid = (e[1:] + e[:-1]) / 2
    g = 2 / 3 * np.diff(cell_edges(e) ** 1.5)
    total = sigma_m(mid) + sum(s(mid) for _, s in processes)
    A = EN ** 2 / 3 * mid / total
    B = 2 * MASS_RATIO * sigma_m(mid) * mid ** 2
    D = A + B * T
    z = h * B / D
    up = D / h * z / np.expm1(z)
    down = up + B
    rates = np.zeros((len(e), len(e)))
    i = np.arange(len(h))
    rates[i, i + 1] = up / g[:-1]
    rates[i + 1, i] = down / g[1:]
    for u, s in processes:
        src = np.where(e > u)[0]
        nu = np.sqrt(e[src]) * s(e[src])
        j, w = bracket(e, e[src] - u)
        if nearest:
            w = np.round(w)
        rates[src, j] += nu * (1 - w)
        rates[src, j + 1] += nu * w
    n = stationary(rates)
    F = n / g
    event = [n @ (np.sqrt(e) * s(e)) for _, s in processes]
    field = np.sum(A * (F[:-1] - F[1:]))
    net = np.sum(h * (up * F[:-1] - down * F[1:]))
    lost = sum(p[0] * r for p, r in zip(processes, event))
    return dict(e=e, F=F, n=n, g=g, mean=n @ e, k=event, field=field,
                elastic=field - net, lost=lost,
                defect=(net - lost) / field if field > 0 else 0.0)


def reference(EN, T, top, step=0.005):
    """Downward integration of the continuous equation; no cells, no weights."""
    count = int(round(top / step))
    shift = int(round(2 * U_EX / step))
    x = np.arange(2 * count + 1) * step / 2
    B = 2 * MASS_RATIO * sigma_m(x) * x ** 2
    A = EN ** 2 / 3 * x / (sigma_m(x) + sigma_ex(x))
    D = A + B * T
    inv = np.zeros_like(D)
    inv[1:] = 1 / D[1:]                          # slope of F vanishes at zero
    S = x * sigma_ex(x)
    G = np.zeros(2 * count + 1 + shift)
    F = np.zeros(count + 1)
    F[-1] = 1.0

    def slope(m, f, gg):
        return -(B[m] * f + gg - G[m + shift]) * inv[m], -S[m] * f

    for k in range(count, 0, -1):
        m, f, gg = 2 * k, F[k], G[2 * k]
        a1, b1 = slope(m, f, gg)
        a2, b2 = slope(m - 1, f - step / 2 * a1, gg - step / 2 * b1)
        a3, b3 = slope(m - 1, f - step / 2 * a2, gg - step / 2 * b2)
        a4, b4 = slope(m - 2, f - step * a3, gg - step * b3)
        F[k - 1] = f - step / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        G[m - 2] = gg - step / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
        G[m - 1] = (G[m] + G[m - 2]) / 2 \
            + step / 8 * (-S[m - 2] * F[k - 1] + S[m] * f)
    e = x[::2]
    dF = -(B[::2] * F + G[:2 * count + 1:2]
           - G[shift:shift + 2 * count + 1:2]) * inv[::2]
    norm = simpson(np.sqrt(e) * F, x=e)
    F, dF = F / norm, dF / norm
    return dict(e=e, F=F, mean=simpson(e ** 1.5 * F, x=e),
                k=simpson(S[::2] * F, x=e),
                field=simpson(-A[::2] * dF, x=e),
                elastic=simpson(B[::2] * (F + T * dF), x=e), dF=dF)


def monte_carlo(EN, electrons=4000, burn=1500, samples=3500):
    """Free flights and isotropic collisions, null-collision sampling."""
    rng = np.random.default_rng(7)
    scan = np.linspace(0, 200, 20001)
    ceiling = 1.02 * np.max(np.sqrt(scan) * (sigma_m(scan) + sigma_ex(scan)))
    wz = np.zeros(electrons)
    perp2 = np.full(electrons, 6.0)
    sums = np.zeros(3)
    for t in range(burn + samples):
        wz = wz + 0.5 * EN * rng.exponential(1 / ceiling, electrons)
        en = perp2 + wz ** 2
        speed = np.sqrt(en)
        r_el, r_ex = speed * sigma_m(en), speed * sigma_ex(en)
        if t >= burn:
            sums += en.mean(), wz.mean(), r_ex.mean()
        r = ceiling * rng.random(electrons)
        elastic = r < r_el
        excite = (~elastic) & (r < r_el + r_ex)
        new = np.where(excite, en - U_EX, en * (1 - 2 * MASS_RATIO))
        hit = elastic | excite
        cosine = 2 * rng.random(electrons) - 1
        wz = np.where(hit, np.sqrt(np.maximum(new, 0)) * cosine, wz)
        perp2 = np.where(hit, new * (1 - cosine ** 2), perp2)
    return sums / samples


# ---- discharge inputs
pressure, T_gas, E_field, gap = 5.0, 300.0, 30.0, 3.0   # Torr, K, V/cm, cm
density = pressure * sc.torr / (sc.k * T_gas)           # m^-3
T = sc.k * T_gas / sc.e
EN = E_field * 100 / density * 1e20
print(f"pressure {pressure} Torr, gas {T_gas} K = {T:.5f} eV, gap {gap} cm")
print(f"field {E_field} V/cm, gas density {density*1e-6:.4e} cm^-3")
print(f"reduced field {EN:.4f} eV A^2 = {EN*10:.2f} Td")
print(f"thresholds: excitation {U_EX} eV, ionisation {U_ION} eV")
print(f"mass ratio electron/atom {MASS_RATIO:.4e}")
for q in (0.1, 1.0, 10.0, 15.0):
    print(f"at {q} eV: sigma_m {sigma_m(q):.3f}, sigma_ex {sigma_ex(q):.3f} A^2")

# ---- gamma equals sqrt(2) in atomic units
hartree = sc.value("Hartree energy in eV")
v_au = sc.value("atomic unit of velocity")
assert abs(GAMMA * np.sqrt(hartree) / v_au - np.sqrt(2)) < 1e-7

# ---- transfer of arbitrary populations on an irregular grid
rng = np.random.default_rng(1)
rough = np.concatenate(([0.0], np.cumsum(rng.uniform(0.1, 0.9, 60))))
source = np.where(rough > U_EX)[0]
moved = rng.random(len(source))
j, w = bracket(rough, rough[source] - U_EX)
gain = np.zeros(len(rough))
np.add.at(gain, j, moved * (1 - w))
np.add.at(gain, j + 1, moved * w)
assert np.all(gain >= 0) and abs(gain.sum() - moved.sum()) < 1e-12
assert abs(moved @ rough[source] - gain @ rough - U_EX * moved.sum()) < 1e-9

# ---- least variance, and need for a node at zero energy
small = rough[:12]
aim = 0.37 * small[5] + 0.63 * small[6]
both = np.vstack((np.ones(12), small))
best = linprog(small ** 2, A_eq=both, b_eq=[1, aim], bounds=(0, None))
extra = (small[6] - aim) * (aim - small[5])
assert best.status == 0 and abs(best.fun - aim ** 2 - extra) < 1e-6
above = small + 0.35
bad = linprog(above ** 2, A_eq=np.vstack((np.ones(12), above)),
              b_eq=[1, 0.1], bounds=(0, None))
assert bad.status == 2

# ---- zero field and no excitation: Maxwellian at the gas temperature
cold = solve(stretched_grid(10, 100), 0.0, 0.5, [])
ratio = cold["F"] / cold["F"][0] * np.exp(cold["e"] / 0.5)
assert np.max(np.abs(ratio - 1)) < 1e-9

# ---- example, convergence and independent reference
TOP = 25.0
ref = reference(EN, T, TOP)
assert abs(ref["field"] - ref["elastic"] - U_EX * ref["k"]) < 1e-3 * ref["field"]
errors, runs = [], {}
for cells in (100, 200, 400):
    run = solve(stretched_grid(TOP, cells), EN, T, EXCITATION)
    runs[cells] = run
    exact = np.interp(run["e"], ref["e"], ref["F"])
    errors.append(np.sum(run["g"] * np.abs(run["F"] - exact)))
    print(f"{cells} cells: L1 error {errors[-1]:.2e}, mean {run['mean']:.5f} eV,"
          f" k_ex {run['k'][0]*K_UNIT:.5e} cm^3/s")
    assert abs(run["defect"]) < 1e-9
print(f"reference: mean {ref['mean']:.5f} eV, k_ex {ref['k']*K_UNIT:.5e} cm^3/s")
main = runs[400]
assert errors[2] < 0.005 and errors[2] < errors[0] / 6
assert abs(main["mean"] / ref["mean"] - 1) < 0.005
assert abs(main["k"][0] / ref["k"] - 1) < 0.01
assert abs(main["field"] / ref["field"] - 1) < 0.01

# ---- one transfer in full, on the 100-cell grid
e = runs[100]["e"]
i = int(np.argmin(np.abs(e - 14.0)))
left = e[i] - U_EX
j, w = bracket(e, left)
print(f"transfer: source {e[i]:.5f} eV, residual {left:.5f} eV")
print(f"  nodes {e[j]:.5f}, {e[j+1]:.5f} eV; weights {1-w:.5f}, {w:.5f}")
print(f"  delivered energy {(1-w)*e[j]+w*e[j+1]:.5f} eV,"
      f" added variance {(e[j+1]-left)*(left-e[j]):.3e} eV^2")

# ---- main results
for q in (0.0, 5.0, 10.0, 12.0, 15.0):
    val = np.exp(np.interp(q, main["e"], np.log(main["F"])))
    print(f"F({q} eV) = {val:.4e} eV^-3/2,"
          f" reference {np.interp(q, ref['e'], ref['F']):.4e}")
drift = GAMMA * main["field"] / EN * 100
k_ex = main["k"][0] * K_UNIT
freq = k_ex * density * 1e-6
a0 = sc.value("Bohr radius")
t_au = sc.value("atomic unit of time")
print(f"drift velocity {drift:.4e} cm/s, mobility {drift/E_field:.1f} cm^2/(V s)")
print(f"k_ex in atomic units {k_ex*1e-6*t_au/a0**3:.4e}")
print(f"excitation frequency per electron {freq:.4e} s^-1")
power = E_field * drift
share = main["lost"] / main["field"]
print(f"field power per electron {power:.5e} eV/s")
print(f"  recoil {power*main['elastic']/main['field']:.5e} eV/s,"
      f" excitation {U_EX*freq:.5e} eV/s")
print(f"  excitation share {100*share:.2f} %, ledger defect {main['defect']:.1e}")

# ---- competing transfer rules
flat = np.linspace(0, 25.2, 37)
good = solve(flat, EN, T, EXCITATION)
near = solve(flat, EN, T, EXCITATION, nearest=True)
assert abs(good["defect"]) < 1e-9 and abs(near["defect"]) > 0.01
print(f"uniform {flat[1]:.2f} eV cells, ledger defect: linear"
      f" {good['defect']:.1e}, nearest {100*near['defect']:.2f} %")
print(f"  k_ex / reference: linear {good['k'][0]/ref['k']:.4f},"
      f" nearest {near['k'][0]/ref['k']:.4f}")


def overlap(e, i):
    """Share of source cell i, shifted down by the threshold, in each cell."""
    b = cell_edges(e)
    lo, hi = b[i] - U_EX, b[i + 1] - U_EX
    return np.maximum(np.minimum(b[1:], hi) - np.maximum(b[:-1], lo), 0) / (hi - lo)


j, w = bracket(flat, flat[25] - U_EX)
share_flat = overlap(flat, 25)
assert abs(share_flat[j] - (1 - w)) < 1e-10 and abs(share_flat[j + 1] - w) < 1e-10
coarse = runs[100]
inside = [i for i in range(len(e) - 1) if cell_edges(e)[i] >= U_EX]
weight = np.array([coarse["n"][i] * np.sqrt(e[i]) * sigma_ex(e[i]) for i in inside])
miss = np.array([overlap(e, i) @ e - (e[i] - U_EX) for i in inside])
overlap_miss = weight @ miss / weight.sum()
assert abs(overlap_miss) > 1e-6
print(f"overlap rule, stretched 100 cells: energy error {overlap_miss:.2e} eV/event")
shifted = e + U_EX
ok = shifted <= TOP
F_up = np.exp(np.interp(shifted[ok], e, np.log(coarse["F"])))
arrive = np.sum(np.diff(cell_edges(e))[ok] * shifted[ok] * sigma_ex(shifted[ok]) * F_up)
gather_miss = arrive / coarse["k"][0] - 1
assert abs(gather_miss) > 1e-5
print(f"interpolated source, same grid: number error {100*gather_miss:.3f} % of events")

# ---- two-term reduction against electron flights at a higher field
EN_HIGH = 10.0
two = solve(stretched_grid(80, 500), EN_HIGH, 0.0, EXCITATION)
mc = monte_carlo(EN_HIGH)
pair = np.array([two["mean"], two["field"] / EN_HIGH, two["k"][0]])
print(f"at {EN_HIGH*10:.0f} Td mean energy: two-term {pair[0]:.3f},"
      f" Monte Carlo {mc[0]:.3f} eV")
print(f"  drift: {pair[1]*GAMMA*100:.3e}, {mc[1]*GAMMA*100:.3e} cm/s")
print(f"  k_ex: {pair[2]*K_UNIT:.3e}, {mc[2]*K_UNIT:.3e} cm^3/s")
assert np.all(np.abs(pair / mc - 1) < np.array([0.04, 0.05, 0.08]))

# ---- neglected effects: computed changes and simple ratios for the example
# The ratios of events, rates and lengths do not bound the resulting errors. The
# path to threshold is not the distance over which electrons forget an electrode.
ion = solve(stretched_grid(TOP, 400), EN, T, EXCITATION + [(U_ION, sigma_ion)])
assert abs(ion["defect"]) < 1e-9
print(f"ionisation/excitation events {ion['k'][1]/ion['k'][0]:.2e},"
      f" k_ex change {100*(ion['k'][0]/main['k'][0]-1):.3f} %")
T_hot = 400.0
hot = solve(stretched_grid(TOP, 400), EN * T_hot / T_gas, T * T_hot / T_gas, EXCITATION)
print(f"gas at {T_hot} K, same pressure and field: k_ex x {hot['k'][0]/main['k'][0]:.3f},"
      f" mean {hot['mean']:.3f} eV")
excited, weight_ratio = 1e-5, 12.0
back = simpson((ref["e"] + U_EX) * sigma_ex(ref["e"] + U_EX) * ref["F"],
               x=ref["e"]) / weight_ratio
print(f"excited fraction {excited:.0e}, weight ratio {weight_ratio:.0f}:"
      f" superelastic/excitation {excited*back/ref['k']:.2e}")
n_e = 1e10                                              # cm^-3
n_au = n_e * 1e6 * a0 ** 3
v = np.sqrt(2 * main["mean"] / hartree)
debye = np.sqrt(2 / 3 * main["mean"] / hartree / (4 * np.pi * n_au))
log_c = np.log(debye * v ** 2)
nu_ee = 4 * np.pi * n_au * log_c / v ** 3 / t_au
nu_rec = 2 * MASS_RATIO * density * GAMMA * np.sqrt(main["mean"]) \
    * sigma_m(main["mean"]) * 1e-20
print(f"n_e {n_e:.0e} cm^-3, Coulomb log {log_c:.1f}: e-e {nu_ee:.2e} s^-1,"
      f" recoil {nu_rec:.2e} s^-1")
aniso = EN / (sigma_m(ref["e"]) + sigma_ex(ref["e"])) * np.abs(ref["dF"]) / ref["F"]
print(f"|f1|/F at 5, 10, 15 eV: {aniso[1000]:.3f}, {aniso[2000]:.3f}, {aniso[3000]:.3f}")
print(f"path along field to gain threshold {U_EX/E_field:.3f} cm,"
      f" over gap {U_EX/E_field/gap:.3f}")
print("done: every assertion held")
```

Printed output:

```
pressure 5.0 Torr, gas 300.0 K = 0.02585 eV, gap 3.0 cm
field 30.0 V/cm, gas density 1.6094e+17 cm^-3
reduced field 1.8640 eV A^2 = 18.64 Td
thresholds: excitation 11.5 eV, ionisation 15.8 eV
mass ratio electron/atom 1.3714e-05
at 0.1 eV: sigma_m 0.600, sigma_ex 0.000 A^2
at 1.0 eV: sigma_m 3.270, sigma_ex 0.000 A^2
at 10.0 eV: sigma_m 15.300, sigma_ex 0.000 A^2
at 15.0 eV: sigma_m 14.146, sigma_ex 0.323 A^2
100 cells: L1 error 2.64e-04, mean 5.08270 eV, k_ex 2.32066e-11 cm^3/s
200 cells: L1 error 1.30e-04, mean 5.08467 eV, k_ex 2.31933e-11 cm^3/s
400 cells: L1 error 1.42e-05, mean 5.08429 eV, k_ex 2.31986e-11 cm^3/s
reference: mean 5.08437 eV, k_ex 2.31984e-11 cm^3/s
transfer: source 14.14675 eV, residual 2.64675 eV
  nodes 2.49700, 2.65075 eV; weights 0.02602, 0.97398
  delivered energy 2.64675 eV, added variance 5.990e-04 eV^2
F(0.0 eV) = 8.9629e-02 eV^-3/2, reference 8.9626e-02
F(5.0 eV) = 5.2082e-02 eV^-3/2, reference 5.2082e-02
F(10.0 eV) = 1.3512e-02 eV^-3/2, reference 1.3513e-02
F(12.0 eV) = 3.3076e-03 eV^-3/2, reference 3.3097e-03
F(15.0 eV) = 1.9192e-05 eV^-3/2, reference 1.9167e-05
drift velocity 1.5825e+06 cm/s, mobility 52748.8 cm^2/(V s)
k_ex in atomic units 3.7868e-03
excitation frequency per electron 3.7336e+06 s^-1
field power per electron 4.74739e+07 eV/s
  recoil 4.53733e+06 eV/s, excitation 4.29366e+07 eV/s
  excitation share 90.44 %, ledger defect -1.4e-15
uniform 0.70 eV cells, ledger defect: linear 2.8e-16, nearest -2.42 %
  k_ex / reference: linear 1.0019, nearest 1.0051
overlap rule, stretched 100 cells: energy error 5.48e-04 eV/event
interpolated source, same grid: number error -0.908 % of events
at 100 Td mean energy: two-term 6.676, Monte Carlo 6.686 eV
  drift: 6.773e+06, 6.761e+06 cm/s
  k_ex: 5.851e-10, 5.865e-10 cm^3/s
ionisation/excitation events 2.82e-04, k_ex change -0.032 %
gas at 400.0 K, same pressure and field: k_ex x 1.804, mean 5.221 eV
excited fraction 1e-05, weight ratio 12: superelastic/excitation 6.16e-04
n_e 1e+10 cm^-3, Coulomb log 13.8: e-e 4.64e+04 s^-1, recoil 7.33e+05 s^-1
|f1|/F at 5, 10, 15 eV: 0.027, 0.053, 0.275
path along field to gain threshold 0.383 cm, over gap 0.128
done: every assertion held
```
